# Detecting Incomplete Cascade Thermalization from the Fourth Moment of Atomic Speeds: test program

```python
# Result under test: for equal-mass atoms, a fraction f Maxwellian at T_hot and
# 1-f Maxwellian at T_cold, without drift, the speed ratio
#   K = <v^4>/<v^2>^2 = (5/3) [1 + f(1-f)(T_hot-T_cold)^2 / T_mean^2]
# exceeds 5/3 unless the temperatures agree or one population is empty.
# s = k_B T/m is the variance of one velocity component, in (nm/ps)^2.
# Excess means K/(5/3) - 1. Silicon parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
K_MAXWELL = 5.0 / 3.0
k_ev = const.k / const.e
mass_u = 28.085
mass = mass_u * const.atomic_mass
n_atoms, f_hot = 8000, 0.10
n_hot = round(n_atoms * f_hot)
T_hot, T_cold = 2500.0, 500.0
density = 50.0          # atoms per nm^3


def variance(T):
    return const.k * T / mass * 1e-6   # (m/s)^2 to (nm/ps)^2


def excess_formula(f, Th, Tc):
    return f * (1 - f) * (Th - Tc)**2 / (f * Th + (1 - f) * Tc)**2


def speed_moment(power, s):
    # Integral over the Maxwellian speed density
    norm = 4 * np.pi / (2 * np.pi * s)**1.5
    return quad(lambda v: norm * v**(2 + power) * np.exp(-v*v / (2*s)),
                0, 14 * np.sqrt(s), epsabs=1e-12, epsrel=1e-11)[0]


def ratio_by_quadrature(f, Th, Tc):
    m2 = f*speed_moment(2, variance(Th)) + (1-f)*speed_moment(2, variance(Tc))
    m4 = f*speed_moment(4, variance(Th)) + (1-f)*speed_moment(4, variance(Tc))
    return m4 / m2**2


# Single-population moments and the mixture result
s_hot, s_cold = variance(T_hot), variance(T_cold)
for s in (s_hot, s_cold):
    assert abs(speed_moment(0, s) - 1) < 1e-9
    assert abs(speed_moment(2, s) / (3*s) - 1) < 1e-9
    assert abs(speed_moment(4, s) / (15*s*s) - 1) < 1e-9
for f, Th, Tc in [(f_hot, T_hot, T_cold), (0.5, 900., 300.),
                  (0.8, 1200., 1000.), (0.02, 4000., 300.)]:
    K_direct = ratio_by_quadrature(f, Th, Tc)
    assert K_direct > K_MAXWELL
    assert abs(K_direct - K_MAXWELL*(1 + excess_formula(f, Th, Tc))) < 1e-8
for f, Th, Tc in [(0.3, 700., 700.), (0., 2500., 500.), (1., 2500., 500.)]:
    assert abs(ratio_by_quadrature(f, Th, Tc) - K_MAXWELL) < 1e-8
T_mean = f_hot*T_hot + (1-f_hot)*T_cold
excess = excess_formula(f_hot, T_hot, T_cold)
K_mix = K_MAXWELL * (1 + excess)
m2_hot, m2_cold = speed_moment(2, s_hot), speed_moment(2, s_cold)
m4_hot, m4_cold = speed_moment(4, s_hot), speed_moment(4, s_cold)
m2_mix = f_hot*m2_hot + (1-f_hot)*m2_cold
m4_mix = f_hot*m4_hot + (1-f_hot)*m4_cold

# Hot fraction that maximizes the ratio, found numerically
r = T_hot / T_cold
best = minimize_scalar(
    lambda f: -(f*m4_hot + (1-f)*m4_cold) / (f*m2_hot + (1-f)*m2_cold)**2,
    bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
f_best, K_best = 1 / (1 + r), K_MAXWELL * (1 + (r-1)**2 / (4*r))
assert abs(best.x - f_best) < 1e-5 and abs(-best.fun - K_best) < 1e-8

# The same bound for many temperatures, and the least temperature ratio
for _ in range(2000):
    temps = rng.uniform(T_cold, T_hot, 6)
    weights = rng.dirichlet(np.full(6, 0.3))
    spread = (weights @ temps**2) / (weights @ temps)**2 - 1
    limit = (temps.max() - temps.min())**2 / (4*temps.max()*temps.min())
    assert spread <= limit + 1e-12
r_min = np.exp(2 * np.arcsinh(np.sqrt(excess)))


def largest_excess(ratio):
    found = minimize_scalar(
        lambda f: -(f*ratio**2 + 1-f) / (f*ratio + 1-f)**2,
        bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
    return -found.fun - 1


r_min_numeric = brentq(lambda x: largest_excess(x) - excess, 1.01, 20)
assert abs(r_min_numeric - r_min) < 1e-6

# Common drift: three-dimensional Gaussian quadrature
nodes, node_weights = np.polynomial.hermite_e.hermegauss(8)
node_weights = node_weights / node_weights.sum()
gx, gy, gz = np.meshgrid(nodes, nodes, nodes, indexing="ij")
gw = np.einsum("i,j,k->ijk", node_weights, node_weights, node_weights)


def ratio_with_drift(u):
    direction = np.array([1., 2., 2.]) / 3
    m2 = m4 = 0.0
    for f, s in ((f_hot, s_hot), (1-f_hot, s_cold)):
        square = sum((np.sqrt(s)*g + u*d)**2
                     for g, d in zip((gx, gy, gz), direction))
        m2 += f * np.sum(gw * square)
        m4 += f * np.sum(gw * square**2)
    return m4 / m2**2


s_mean = f_hot*s_hot + (1-f_hot)*s_cold
s_var = f_hot*(1-f_hot)*(s_hot-s_cold)**2
for u in (0.0, 0.4, 1.5):
    predicted = K_MAXWELL + (15*s_var - 2*u**4/3) / (3*s_mean + u*u)**2
    assert abs(ratio_with_drift(u) - predicted) < 1e-9
u_mask = (22.5 * s_var)**0.25
assert abs(ratio_with_drift(u_mask) - K_MAXWELL) < 1e-9
# Same added speed in random directions: isotropic but not Maxwellian
n_draw = 2_000_000
s_draw = np.where(rng.random(n_draw) < f_hot, s_hot, s_cold)
kick = rng.standard_normal((3, n_draw))
kick *= u_mask / np.sqrt(np.sum(kick**2, axis=0))
velocity = kick + np.sqrt(s_draw) * rng.standard_normal((3, n_draw))
v2 = np.sum(velocity**2, axis=0)
assert abs(np.mean(v2**2)/np.mean(v2)**2 - K_MAXWELL) < 0.02
assert np.max(np.abs(velocity.mean(axis=1))) < 0.01
# A Maxwellian would also have <v^6>/<v^2>^3 = 35/9
sixth_ratio = np.mean(v2**3) / np.mean(v2)**3
assert abs(sixth_ratio - 35/9) > 0.15
del velocity, kick, v2, s_draw


# Standard error with a fixed number of atoms in each population
def standard_error(f, sh, sc, n):
    m2 = 3*(f*sh + (1-f)*sc)
    m4 = 15*(f*sh**2 + (1-f)*sc**2)
    a, b = 1/m2**2, -2*m4/m2**3
    var = sum(w*(720*a*a*s**4 + 6*b*b*s**2 + 120*a*b*s**3)
              for w, s in ((f, sh), (1-f, sc)))
    return np.sqrt(var / n)


se_mix = standard_error(f_hot, s_hot, s_cold, n_atoms)
se_null = np.sqrt(40 / (27*n_atoms))
recoil_ev = 10.0
sample_mix, sample_null, sample_recoil = [], [], []
for _ in range(2500):
    e = rng.standard_gamma(1.5, n_atoms)   # kinetic energy over k_B T
    hot_cold = e.copy()
    hot_cold[:n_hot] *= T_hot
    hot_cold[n_hot:] *= T_cold
    sample_mix.append(np.mean(hot_cold**2) / np.mean(hot_cold)**2)
    sample_null.append(np.mean(e**2) / np.mean(e)**2)
    e[0] = recoil_ev / (k_ev*T_mean)
    sample_recoil.append(np.mean(e**2) / np.mean(e)**2)
# With 2500 snapshots a standard deviation is known to a few per cent
assert abs(np.std(sample_mix)/se_mix - 1) < 0.10
assert abs(np.std(sample_null)/se_null - 1) < 0.10
assert abs(np.mean(sample_mix) - K_mix) < 0.01
dT_detect = T_mean * np.sqrt(3*se_null/K_MAXWELL / (f_hot*(1-f_hot)))

# One fast recoil in an otherwise thermalized box
thermal = k_ev * T_mean
e1 = ((n_atoms-1)*1.5*thermal + recoil_ev) / n_atoms
e2 = ((n_atoms-1)*3.75*thermal**2 + recoil_ev**2) / n_atoms
K_recoil = e2 / e1**2
assert abs(np.mean(sample_recoil)/K_recoil - 1) < 0.01

# Smooth hot spot: same peak, surroundings and mean temperature
box_radius = (3*n_atoms / (4*np.pi*density))**(1/3)
core_radius = box_radius * f_hot**(1/3)


def profile_average(width, power):
    return quad(lambda x: 3*x*x/box_radius**3*np.exp(-power*x*x/width**2),
                0, box_radius)[0]


width = brentq(lambda w: profile_average(w, 1) - f_hot, 0.1, box_radius)
dT = T_hot - T_cold
T2_smooth = T_cold**2 + 2*T_cold*dT*f_hot + dT**2*profile_average(width, 2)
K_smooth = K_MAXWELL * T2_smooth / T_mean**2
radius = box_radius * rng.random(3_000_000)**(1/3)
e = rng.standard_gamma(1.5, radius.size)
e *= T_cold + dT*np.exp(-(radius/width)**2)
assert abs(np.mean(e**2)/np.mean(e)**2 - K_smooth) < 0.02
assert K_MAXWELL < K_smooth < K_mix

# Quantum vibration: effective temperature and Gaussian momentum
phonon_ev = 0.040
theta = phonon_ev / k_ev


def effective_temperature(T):
    return theta/2 / np.tanh(theta/(2*T))


levels = 400
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
p_matrix = 1j*(lower.T - lower)/np.sqrt(2)
p2_matrix = p_matrix @ p_matrix
p4_matrix = p2_matrix @ p2_matrix
for T in (T_hot, T_cold):
    boltz = np.exp(-theta/T*np.arange(levels))
    boltz /= boltz.sum()
    p2 = np.sum(boltz*np.diag(p2_matrix).real)
    p4 = np.sum(boltz*np.diag(p4_matrix).real)
    assert abs(p2*theta/effective_temperature(T) - 1) < 1e-8
    assert abs(p4/(3*p2**2) - 1) < 1e-8
Tq_hot, Tq_cold = effective_temperature(T_hot), effective_temperature(T_cold)
K_quantum = K_MAXWELL*(1 + excess_formula(f_hot, Tq_hot, Tq_cold))

# Natural mass spread at one temperature (rough abundances)
iso_mass = np.array([28., 29., 30.])
iso_part = np.array([0.922, 0.047, 0.031])
K_isotope = (K_MAXWELL * (iso_part @ iso_mass**-2)
             / (iso_part @ iso_mass**-1)**2)
iso_m2 = sum(w*speed_moment(2, s_mean*mass_u/m)
             for w, m in zip(iso_part, iso_mass))
iso_m4 = sum(w*speed_moment(4, s_mean*mass_u/m)
             for w, m in zip(iso_part, iso_mass))
assert abs(iso_m4/iso_m2**2 - K_isotope) < 1e-8

# Heat above 300 K, with 3 k_B per atom, and rough heat of melting
T_start, melt_ev = 300.0, 0.5
heat_ev = 3*k_ev*n_atoms*(T_mean - T_start)
melting_ev = melt_ev*n_hot

print(f"Silicon atomic mass: {mass_u:.3f} u")
print(f"Atoms in box: {n_atoms}; hot atoms: {n_hot}")
print(f"Hot fraction f: {f_hot:.2f}")
print(f"T_hot, T_cold: {T_hot:.0f}, {T_cold:.0f} K")
print(f"Mean temperature: {T_mean:.0f} K")
print(f"Atomic density (rough): {density:.0f} nm^-3")
print(f"Box radius, core radius: {box_radius:.2f}, {core_radius:.2f} nm")
print(f"s hot, cold: {s_hot:.4f}, {s_cold:.4f} nm^2/ps^2")
print(f"rms speed hot: {np.sqrt(m2_hot):.3f} nm/ps")
print(f"rms speed cold: {np.sqrt(m2_cold):.3f} nm/ps")
print(f"<v^2> hot, cold: {m2_hot:.4f}, {m2_cold:.4f} nm^2/ps^2")
print(f"<v^4> hot, cold: {m4_hot:.4f}, {m4_cold:.4f} nm^4/ps^4")
print(f"<v^2> mixture: {m2_mix:.4f} nm^2/ps^2")
print(f"<v^4> mixture: {m4_mix:.4f} nm^4/ps^4")
print(f"K of one Maxwellian: {K_MAXWELL:.4f}")
print(f"Relative excess: {excess:.4f}")
print(f"K mixture, formula: {K_mix:.4f}")
print(f"K mixture, quadrature: {m4_mix/m2_mix**2:.4f}")
print(f"Hot fraction of largest K: {f_best:.4f}")
print(f"Largest K at this T ratio: {K_best:.4f}")
print(f"T_hot/T_cold, actual: {r:.3f}")
print(f"T_hot/T_cold, least allowed by K: {r_min:.3f}")
print(f"Standard error of K, mixture: {se_mix:.4f}")
print(f"  from sampled snapshots: {np.std(sample_mix):.4f}")
print(f"Standard error of K, one Maxwellian: {se_null:.4f}")
print(f"  from sampled snapshots: {np.std(sample_null):.4f}")
print(f"Excess in one-Maxwellian errors: {(K_mix-K_MAXWELL)/se_null:.0f}")
print(f"Detectable T difference (3 errors): {dT_detect:.0f} K")
print(f"Drift that hides the excess: {u_mask:.3f} nm/ps")
print(f"K with that drift: {ratio_with_drift(u_mask):.4f}")
print(f"<v^6>/<v^2>^3, random-direction case: {sixth_ratio:.2f}")
print(f"<v^6>/<v^2>^3, Maxwellian: {35/9:.2f}")
print(f"Smooth hot-spot width: {width:.2f} nm")
print(f"K of smooth hot spot: {K_smooth:.3f}")
print(f"Recoil energy: {recoil_ev:.0f} eV")
print(f"K, thermalized box plus one recoil: {K_recoil:.3f}")
print(f"Vibration energy (rough): {1000*phonon_ev:.0f} meV")
print(f"Quantum T_eff hot, cold: {Tq_hot:.0f}, {Tq_cold:.0f} K")
print(f"K with quantum vibration: {K_quantum:.3f}")
print(f"K from natural mass spread alone: {K_isotope:.5f}")
print(f"Starting temperature: {T_start:.0f} K")
print(f"Heat above starting temperature: {heat_ev:.0f} eV")
print(f"Heat of melting (rough): {melt_ev:.1f} eV per atom")
print(f"Heat of melting, whole core: {melting_ev:.0f} eV")
print(f"Total heat: {heat_ev+melting_ev:.0f} eV")
print("success")
```

It prints:

```
Silicon atomic mass: 28.085 u
Atoms in box: 8000; hot atoms: 800
Hot fraction f: 0.10
T_hot, T_cold: 2500, 500 K
Mean temperature: 700 K
Atomic density (rough): 50 nm^-3
Box radius, core radius: 3.37, 1.56 nm
s hot, cold: 0.7401, 0.1480 nm^2/ps^2
rms speed hot: 1.490 nm/ps
rms speed cold: 0.666 nm/ps
<v^2> hot, cold: 2.2203, 0.4441 nm^2/ps^2
<v^4> hot, cold: 8.2166, 0.3287 nm^4/ps^4
<v^2> mixture: 0.6217 nm^2/ps^2
<v^4> mixture: 1.1175 nm^4/ps^4
K of one Maxwellian: 1.6667
Relative excess: 0.7347
K mixture, formula: 2.8912
K mixture, quadrature: 2.8912
Hot fraction of largest K: 0.1667
Largest K at this T ratio: 3.0000
T_hot/T_cold, actual: 5.000
T_hot/T_cold, least allowed by K: 4.727
Standard error of K, mixture: 0.0865
  from sampled snapshots: 0.0862
Standard error of K, one Maxwellian: 0.0136
  from sampled snapshots: 0.0133
Excess in one-Maxwellian errors: 90
Detectable T difference (3 errors): 365 K
Drift that hides the excess: 0.918 nm/ps
K with that drift: 1.6667
<v^6>/<v^2>^3, random-direction case: 4.72
<v^6>/<v^2>^3, Maxwellian: 3.89
Smooth hot-spot width: 1.43 nm
K of smooth hot spot: 2.017
Recoil energy: 10 eV
K, thermalized box plus one recoil: 3.108
Vibration energy (rough): 40 meV
Quantum T_eff hot, cold: 2507, 535 K
K with quantum vibration: 2.753
K from natural mass spread alone: 1.66697
Starting temperature: 300 K
Heat above starting temperature: 827 eV
Heat of melting (rough): 0.5 eV per atom
Heat of melting, whole core: 400 eV
Total heat: 1227 eV
success
```
